# Stress resolution of a [110] p-silicon resistor limited by 1/f noise: a program that tests the result

```python
# Result under test: the 1/f-limited stress resolution of a [110] p-Si resistor,
#   sigma_min = sqrt((alpha/N) ln(f2/f1)) / pi_l,  pi_l = (pi11+pi12+pi44)/2
# alpha: Hooge parameter, N: number of holes, f1..f2: band (one-sided spectra),
# pi_l: longitudinal piezoresistance coefficient, resolution: signal/noise = 1.
# Also tested: Johnson-noise condition, bridge factors and neglected effects.
import numpy as np
from scipy.constants import k as kB, e as q
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.signal import lfilter

# Inputs (material values are rough typical ones), SI units
alpha, f1, f2, T = 1e-5, 1.0, 1e3, 300.0
length, width, thick = 100e-6, 10e-6, 1e-6
p, mobility, bias = 1e24, 150e-4, 4.0
pi11, pi12, pi44 = 7e-11, -1e-11, 138e-11
c11, c12, c44 = 166e9, 64e9, 80e9
Nv, kappa, tcr, vsat = 3e25, 130.0, 1e-3, 1e5
N = p * length * width * thick

# Piezoresistance: full tensor calculation against the closed form
def cubic(a, b, c):
    m = np.diag([a, a, a, c, c, c]).astype(float)
    for i in range(3):
        for j in range(3):
            if i != j:
                m[i, j] = b
    return m

def to_tensor(v, shear=1.0):
    return np.array([[v[0], v[5]*shear, v[4]*shear],
                     [v[5]*shear, v[1], v[3]*shear],
                     [v[4]*shear, v[3]*shear, v[2]]])

n = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
s = np.outer(n, n)
stress6 = np.array([s[0, 0], s[1, 1], s[2, 2], s[1, 2], s[0, 2], s[0, 1]])
pi_tensor = n @ to_tensor(cubic(pi11, pi12, pi44) @ stress6) @ n
pi_l = (pi11 + pi12 + pi44) / 2
assert abs(pi_tensor / pi_l - 1) < 1e-12

# Main formula
log_band = np.log(f2 / f1)
rel_var = alpha / N * log_band
rel_rms = np.sqrt(rel_var)
sigma_min = rel_rms / pi_l
assert 350 < sigma_min < 450

# 1/N scaling: series rows of parallel blocks, each with its own noise
def network(r):
    return np.sum(1 / np.sum(1 / r, axis=1))

rows, cols, h = 5, 3, 1e-5
blocks = np.ones((rows, cols))
R0, var_sum = network(blocks), 0.0
for i in range(rows):
    for j in range(cols):
        up, dn = blocks.copy(), blocks.copy()
        up[i, j] += h
        dn[i, j] -= h
        weight = (network(up) - network(dn)) / (2 * h * R0)
        var_sum += weight**2 * alpha / (N / (rows * cols))
assert abs(var_sum / (alpha / N) - 1) < 1e-6

# Time-domain 1/f noise: relaxation processes with log-uniform time constants.
# Sampling folds in about 2 % extra power; the random error is about 1 %.
rng = np.random.default_rng(4)
fs, samples, records = 16384.0, 2**19, 8
taus = 10 ** np.arange(-5, 1.01, 0.5)
part_std = np.sqrt(alpha / N * np.log(10) / 2)
freq = np.fft.rfftfreq(samples, 1 / fs)
outside = (freq < f1) | (freq > f2)
variances = []
for _ in range(records):
    x = np.zeros(samples)
    for tau in taus:
        a = np.exp(-1 / (fs * tau))
        drive = rng.standard_normal(samples)
        drive[1:] *= np.sqrt(1 - a * a)
        x += part_std * lfilter([1.0], [1.0, -a], drive)
    spectrum = np.fft.rfft(x)
    spectrum[outside] = 0
    variances.append(np.var(np.fft.irfft(spectrum, samples)))
sim_var = np.mean(variances)
sigma_sim = np.sqrt(sim_var) / pi_tensor
assert abs(sim_var / rel_var - 1) < 0.06

# Johnson noise and the power at which it equals the 1/f part
R = length / (q * p * mobility * width * thick)
power = bias**2 / R
band = f2 - f1
johnson_var = 4 * kB * T * band / power
power_cross = 4 * kB * T * band * N / (alpha * log_band)
corner = alpha * power / (4 * kB * T * N)

def excess(v):
    flicker = quad(lambda u: v**2 * alpha / N, np.log(f1), np.log(f2))[0]
    return (flicker - 4 * kB * T * R * band) * 1e14

v_cross = brentq(excess, 0.01, 20)
assert abs(v_cross**2 / R / power_cross - 1) < 1e-6
f_equal = brentq(lambda f: (bias**2*alpha/(N*f) - 4*kB*T*R) * 1e17, 1, 1e6)
assert abs(f_equal / corner - 1) < 1e-6
assert corner > f2 and power > 10 * power_cross
sigma_total = np.sqrt(rel_var + johnson_var) / pi_l

# Bridge: output sensitivities by finite differences
def bridge(r):
    return r[1] / (r[0] + r[1]) - r[3] / (r[2] + r[3])

w = np.array([(bridge(np.ones(4) + h*u) - bridge(np.ones(4) - h*u)) / (2*h)
              for u in np.eye(4)])
noise_weight = np.sqrt(np.sum(w**2))
quarter_factor = noise_weight / abs(w[0])
full_factor = noise_weight / np.sum(np.abs(w))
assert abs(quarter_factor - 2) < 1e-6 and abs(full_factor - 0.5) < 1e-6

# Geometric resistance change: deformed bar against compliance formula
S = np.linalg.inv(cubic(c11, c12, c44))
load = 1e6
strain = to_tensor(S @ stress6 * load, 0.5)
t1, t2 = np.array([1, -1, 0]) / np.sqrt(2), np.array([0, 0, 1])
e_l, e_1, e_2 = [v @ strain @ v for v in (n, t1, t2)]
geo_bar = ((1 + e_l) / ((1 + e_1) * (1 + e_2)) - 1) / load
geo = S[3, 3] / 2 - S[0, 1]
assert abs(geo_bar / geo - 1) < 1e-3
young = load / e_l

# Degeneracy: response of a band's conductivity to a shift of its edge
def occupation(eta):
    f = lambda y: 2 * y * y / (1 + np.exp(y * y - eta))
    return 2 / np.sqrt(np.pi) * quad(f, 0, 7)[0]

def conductivity(eta):
    # energy * (-df/dE), acoustic-phonon scattering time ~ E^(-1/2)
    return quad(lambda x: x / (4 * np.cosh((x - eta) / 2)**2), 0, 50,
                epsabs=1e-13, epsrel=1e-11)[0]

eta = brentq(lambda y: occupation(y) - p / Nv, -10, 5)
deg = 1 / ((1 + np.exp(-eta)) * np.log1p(np.exp(eta)))
d = 1e-3
deg_num = (np.log(conductivity(eta+d)) - np.log(conductivity(eta-d))) / (2*d)
assert abs(deg_num / deg - 1) < 1e-4

# Self-heating: centre of a uniformly heated rectangle on a half-space
a, b = length / 2, width / 2
shape = 4 * (a * np.arcsinh(b / a) + b * np.arcsinh(a / b))
nx, ny = 2000, 200
xs = (np.arange(nx) + 0.5) * length / nx - a
ys = (np.arange(ny) + 0.5) * width / ny - b
cell = length / nx * width / ny
shape_num = np.sum(cell / np.hypot(xs[:, None], ys[None, :]))
assert abs(shape_num / shape - 1) < 0.01
heating = power / (length * width) * shape / (2 * np.pi * kappa)

field = bias / length
T_hot = 273.15 + 85
sigma_low = np.sqrt(alpha / N * np.log(f2 / 1e-3)) / pi_l
assert abs(sigma_low / sigma_min - np.sqrt(2)) < 1e-9

def show(label, value, unit="", fmt=".3g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())

show("Hooge parameter", alpha)
show("band lower edge", f1, "Hz")
show("band upper edge", f2, "Hz", ".0f")
show("temperature", T, "K")
show("length", length * 1e6, "um")
show("width", width * 1e6, "um")
show("thickness", thick * 1e6, "um")
show("hole density", p * 1e-6, "cm^-3")
show("number of holes", N)
show("rough mobility", mobility * 1e4, "cm2/Vs")
show("bias", bias, "V")
show("rough pi11", pi11 * 1e11, "1e-11/Pa")
show("rough pi12", pi12 * 1e11, "1e-11/Pa")
show("rough pi44", pi44 * 1e11, "1e-11/Pa")
show("pi_l along [110]", pi_l * 1e11, "1e-11/Pa")
show("ln(f2/f1)", log_band, "", ".4f")
show("1/f variance of dR/R", rel_var)
show("1/f rms of dR/R", rel_rms)
show("STRESS RESOLUTION", sigma_min / 1e3, "kPa")
show("same from simulated noise", sigma_sim / 1e3, "kPa")
show("Young modulus [110]", young / 1e9, "GPa")
show("equivalent strain", sigma_min / young)
show("resistance", R / 1e3, "kohm")
show("rms resistance noise", R * rel_rms * 1e3, "mohm")
show("rms 1/f voltage", bias * rel_rms * 1e6, "uV")
show("dissipated power", power * 1e3, "mW")
show("power where Johnson = 1/f", power_cross * 1e3, "mW")
show("bias where Johnson = 1/f", v_cross, "V")
show("corner frequency", corner / 1e3, "kHz")
show("Johnson/(1/f) variance ratio", johnson_var / rel_var)
show("resolution with Johnson noise", sigma_total / 1e3, "kPa")
show("resolution, one-active-arm bridge", quarter_factor*sigma_min/1e3, "kPa")
show("resolution, four-active-arm bridge", full_factor*sigma_min/1e3, "kPa")
show("resolution along [100]", rel_rms / pi11 / 1e3, "kPa")
show("resolution, lower edge 1 mHz", sigma_low / 1e3, "kPa")
show("resolution, alpha 1e-6", sigma_min * np.sqrt(1e-6/alpha) / 1e3, "kPa")
show("resolution, alpha 1e-4", sigma_min * np.sqrt(1e-4/alpha) / 1e3, "kPa")
show("geometric part / pi_l", 100 * geo / pi_l, "%")
show("rough valence-band density of states", Nv * 1e-6, "cm^-3")
show("reduced Fermi level eta", eta)
show("degeneracy factor on pi_l", deg)
show("resolution, assumed 15 % loss of pi_l", sigma_min / 0.85 / 1e3, "kPa")
show("resolution at 85 C, pi_l ~ 1/T", sigma_min * T_hot / T / 1e3, "kPa")
show("rough thermal conductivity", kappa, "W/(m K)")
show("self-heating on bulk silicon", heating, "K")
show("rough temperature coefficient of R", tcr, "1/K")
show("temperature drift equal to resolution", rel_rms / tcr * 1e3, "mK")
show("field", field / 100, "V/cm")
show("rough saturation velocity", vsat * 100, "cm/s")
show("drift / saturation velocity", 100 * mobility * field / vsat, "%")
print("all good")
```

Output:

```
Hooge parameter: 1e-05
band lower edge: 1 Hz
band upper edge: 1000 Hz
temperature: 300 K
length: 100 um
width: 10 um
thickness: 1 um
hole density: 1e+18 cm^-3
number of holes: 1e+09
rough mobility: 150 cm2/Vs
bias: 4 V
rough pi11: 7 1e-11/Pa
rough pi12: -1 1e-11/Pa
rough pi44: 138 1e-11/Pa
pi_l along [110]: 72 1e-11/Pa
ln(f2/f1): 6.9078
1/f variance of dR/R: 6.91e-14
1/f rms of dR/R: 2.63e-07
STRESS RESOLUTION: 0.365 kPa
same from simulated noise: 0.37 kPa
Young modulus [110]: 170 GPa
equivalent strain: 2.15e-09
resistance: 4.16 kohm
rms resistance noise: 1.09 mohm
rms 1/f voltage: 1.05 uV
dissipated power: 3.85 mW
power where Johnson = 1/f: 0.24 mW
bias where Johnson = 1/f: 0.998 V
corner frequency: 2.32 kHz
Johnson/(1/f) variance ratio: 0.0623
resolution with Johnson noise: 0.376 kPa
resolution, one-active-arm bridge: 0.73 kPa
resolution, four-active-arm bridge: 0.183 kPa
resolution along [100]: 3.75 kPa
resolution, lower edge 1 mHz: 0.516 kPa
resolution, alpha 1e-6: 0.115 kPa
resolution, alpha 1e-4: 1.15 kPa
geometric part / pi_l: 1.16 %
rough valence-band density of states: 3e+19 cm^-3
reduced Fermi level eta: -3.39
degeneracy factor on pi_l: 0.984
resolution, assumed 15 % loss of pi_l: 0.429 kPa
resolution at 85 C, pi_l ~ 1/T: 0.436 kPa
rough thermal conductivity: 130 W/(m K)
self-heating on bulk silicon: 0.376 K
rough temperature coefficient of R: 0.001 1/K
temperature drift equal to resolution: 0.263 mK
field: 400 V/cm
rough saturation velocity: 1e+07 cm/s
drift / saturation velocity: 0.6 %
all good
```
